# Donor binding in an infinite quantum well with Bastard's trial function: a numerical check

```python
"""Donor in an infinite quantum well, Bastard's trial function.

Units: effective Rydberg Ry* and effective Bohr radius a*.
H = -laplacian - 2/r inside |z| < L/2, with r the distance to the donor at zi.
Trial function: psi = cos(pi z/L) exp(-r/lam), with s = 2/lam.
Result under test:
    binding = max over s of 2 s/(1 + D) - s^2/4,   D = s B/A,
    A = integral of cos^2(pi z/L) exp(-s|z-zi|) dz,   B = -dA/ds.
The binding rises from 1 to 4 (centre) and from 1/4 to 4 (edge) as L shrinks,
and at each L it falls as the donor moves from the centre to the edge.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar


def envelope_integrals(L, zi, s):
    """Closed forms of A and B."""
    q = 2 * np.pi / L
    left, right = L / 2 + zi, L / 2 - zi
    exp_left, exp_right = np.exp(-s * left), np.exp(-s * right)
    E = exp_left + exp_right
    M = left * exp_left + right * exp_right
    C = np.cos(q * zi)
    den = s**2 + q**2
    A = 0.5 * ((2 - E) / s + s * (2 * C + E) / den)
    B = 0.5 * ((2 - E) / s**2 - M / s
               - (2 * C + E) * (q**2 - s**2) / den**2 + s * M / den)
    return A, B


def binding_at(s, L, zi):
    A, B = envelope_integrals(L, zi, s)
    return 2 * s / (1 + s * B / A) - s**2 / 4


def best_binding(L, zi):
    """Maximum over s; a positive binding requires s < 8."""
    grid = np.linspace(0.02, 8.0, 400)
    i = int(np.argmax(binding_at(grid, L, zi)))
    assert 0 < i < len(grid) - 1
    opt = minimize_scalar(lambda s: -binding_at(s, L, zi), method="bounded",
                          bounds=(grid[i - 1], grid[i + 1]),
                          options={"xatol": 1e-10})
    return -opt.fun, opt.x


def direct_binding(L, zi, s, n=160):
    """pi^2/L^2 - <H> by cylindrical quadrature of the full trial function."""
    x, w = np.polynomial.legendre.leggauss(n)
    t, w = (x + 1) / 2, w / 2
    radius = 40 / s
    rho, w_rho = radius * t**2, 2 * radius * t * w
    k = np.pi / L
    energy = norm = 0.0
    for sign, length in ((1, L / 2 - zi), (-1, L / 2 + zi)):
        if length <= 0:
            continue
        u = (sign * length * t**2)[:, None]
        weight = (2 * length * t * w)[:, None] * (w_rho * rho)[None, :]
        r = np.sqrt(rho[None, :]**2 + u**2)
        g = np.exp(-s * r / 2)
        psi = np.cos(k * (zi + u)) * g
        d_rho = -s / 2 * rho[None, :] / r * psi
        d_z = -k * np.sin(k * (zi + u)) * g - s / 2 * u / r * psi
        energy += np.sum(weight * (d_rho**2 + d_z**2 - 2 * psi**2 / r))
        norm += np.sum(weight * psi**2)
    return k**2 - energy / norm


def improved_binding(L, zi, s, degree):
    """Trial function times polynomials in r and u = z - zi, diagonalized."""
    x, w = np.polynomial.legendre.leggauss(60)
    y, wy = np.polynomial.laguerre.laggauss(24)
    us, rs, ws = [], [], []
    for sign, length in ((1, L / 2 - zi), (-1, L / 2 + zi)):
        if length <= 0:
            continue
        dist = length * (x + 1) / 2
        r = dist[:, None] + y[None, :] / s
        u = sign * dist[:, None] + 0 * r
        f2 = np.cos(np.pi * (zi + u) / L)**2
        weight = (length * w / 2 * np.exp(-s * dist))[:, None] * wy / s
        us.append(u.ravel())
        rs.append(r.ravel())
        ws.append((weight * f2 * r).ravel())
    u, r, weight = map(np.concatenate, (us, rs, ws))
    g, g_r, g_u = [], [], []
    for n in range(degree + 1):
        for m in range(degree + 1 - n):
            g.append(r**n * u**m)
            g_r.append((n * r**max(n - 1, 0) - s / 2 * r**n) * u**m)
            g_u.append(m * r**n * u**max(m - 1, 0))
    g, g_r, g_u = map(np.array, (g, g_r, g_u))
    S = (g * weight) @ g.T
    cross = (g_r * (weight * u / r)) @ g_u.T
    H = ((g_r * weight) @ g_r.T + (g_u * weight) @ g_u.T + cross + cross.T
         - 2 * (g * (weight / r)) @ g.T)
    scale = 1 / np.sqrt(np.diag(S))
    S, H = S * np.outer(scale, scale), H * np.outer(scale, scale)
    val, vec = eigh(S)
    keep = val > 1e-10
    X = vec[:, keep] / np.sqrt(val[keep])
    return -eigh(X.T @ H @ X, eigvals_only=True)[0]


def distance_density(t, fraction):
    """Envelope density at distance t*L from a donor at zi = fraction*L."""
    right = np.where(t < 0.5 - fraction, np.cos(np.pi * (fraction + t))**2, 0)
    left = np.where(t < 0.5 + fraction, np.cos(np.pi * (fraction - t))**2, 0)
    return right + left


# Closed integrals and binding functional against their definitions
quad_error = 0.0
for L, fraction, s in ((1.0, 0.0, 3.0), (1.0, 0.5, 2.0), (4.0, 0.3, 1.5)):
    zi = fraction * L
    A, B = envelope_integrals(L, zi, s)
    for power, closed in ((0, A), (1, B)):
        def integrand(z):
            d = abs(z - zi)
            return np.cos(np.pi * z / L)**2 * d**power * np.exp(-s * d)
        numeric = (quad(integrand, -L / 2, zi)[0]
                   + quad(integrand, zi, L / 2)[0])
        assert abs(numeric - closed) < 1e-9
    error = abs(direct_binding(L, zi, s) - binding_at(s, L, zi))
    quad_error = max(quad_error, error)
assert quad_error < 1e-5

# Density ratios increase with distance: position first, then width
fractions = (0.0, 0.125, 0.25, 0.375, 0.5)
for i, f1 in enumerate(fractions):
    for f2 in fractions[i + 1:]:
        t = np.linspace(0.001, 0.999 * (0.5 + f1), 1000)
        ratio = distance_density(t, f2) / distance_density(t, f1)
        assert np.all(np.diff(ratio) > -1e-9 * ratio[1:])
for fraction in (0.0, 0.5):
    for x1, x2 in ((1.0, 1.3), (1.0, 4.0)):
        v = np.linspace(0.001, 0.999 * x1 * (0.5 + fraction), 1000)
        ratio = (distance_density(v / x2, fraction)
                 / distance_density(v / x1, fraction))
        assert np.all(np.diff(ratio) > -1e-9 * ratio[1:])

# Monotonic binding and its bounds
widths = np.logspace(-3, 2, 41)
centre = np.array([best_binding(L, 0.0)[0] for L in widths])
edge = np.array([best_binding(L, L / 2)[0] for L in widths])
assert np.all(np.diff(centre) < 0) and np.all(np.diff(edge) < 0)
assert np.all((centre > 1) & (centre < 4))
assert np.all((edge > 0.25) & (edge < 4)) and np.all(edge < centre)
for L in (0.1, 1.0, 5.0, 20.0):
    profile = [best_binding(L, f * L)[0] for f in np.linspace(0, 0.5, 11)]
    assert np.all(np.diff(profile) < 0)

# Leading corrections in narrow and wide wells
narrow, wide = 1e-4, 200.0
slope_formula = (32 * (0.25 - 1 / np.pi**2), 16.0)
slopes, wide_ratios = [], []
for fraction, slope, limit in ((0.0, slope_formula[0], 1.0),
                               (0.5, slope_formula[1], 0.25)):
    slopes.append((4 - best_binding(narrow, fraction * narrow)[0]) / narrow)
    assert abs(slopes[-1] / slope - 1) < 0.01  # next order in L remains
    excess = best_binding(wide, fraction * wide)[0] - limit
    wide_ratios.append(excess * wide**2 / np.pi**2)
    assert abs(wide_ratios[-1] - 1) < 0.01  # next order in 1/L^2 remains

# The larger basis must recover the known wide-well ground-state energies
assert abs(improved_binding(30, 0, 2, 5) - 1 - np.pi**2 / 900) < 1e-4
assert abs(improved_binding(40, 20, 1, 5) - 0.25 - np.pi**2 / 1600) < 1e-4

# A donor at a fixed interior fraction need not follow the width theorem
interior = [best_binding(L, 0.45 * L)[0] for L in (20.0, 200.0)]
assert interior[1] > interior[0]

print("Binding E_b and optimal lambda against width")
for L in (0.01, 0.1, 0.5, 1.0, 2.0, 5.0, 10.0, 50.0):
    (ec, sc), (ee, se) = best_binding(L, 0.0), best_binding(L, L / 2)
    print(f"L={L:5.2f} a*: centre {ec:.4f} Ry*, lambda {2/sc:.4f} a*; "
          f"edge {ee:.4f} Ry*, lambda {2/se:.4f} a*")
print("Binding against donor position, L = 1 a*")
for f in fractions:
    print(f"zi/L={f:.3f}: E_b = {best_binding(1.0, f)[0]:.4f} Ry*")

mass_ratio, epsilon = 0.07, 13.0
rydberg_meV = (const.Rydberg * const.h * const.c / const.e * 1e3
               * mass_ratio / epsilon**2)
bohr_nm = (const.physical_constants["Bohr radius"][0] * 1e9
           * epsilon / mass_ratio)
print(f"Model: mass {mass_ratio} m_e, dielectric constant {epsilon}")
print(f"Ry* = {rydberg_meV:.3f} meV, a* = {bohr_nm:.3f} nm")
print(f"Subband energy at L = 1 a*: {np.pi**2:.4f} Ry*")
for name, zi in (("centre", 0.0), ("edge", 0.5)):
    eb, s = best_binding(1.0, zi)
    A, B = envelope_integrals(1.0, zi, s)
    D = s * B / A
    print(f"{name}, L=1 a*: s = {s:.4f} 1/a*, lambda = {2/s:.4f} a*")
    print(f"  A = {A:.5f} a*, B = {B:.5f} a*^2, D = {D:.5f}")
    print(f"  2<1/r> = {2*s/(1+D):.4f} Ry*, 1/lambda^2 = {s*s/4:.4f} Ry*")
    print(f"  E_b = {eb:.4f} Ry* = {eb*rydberg_meV:.2f} meV; "
          f"total energy = {np.pi**2-eb:.4f} Ry*")

print("Improved variational binding (polynomial degree 5)")
for L in (1.0, 3.0):
    better = []
    for name, zi in (("centre", 0.0), ("edge", L / 2)):
        eb, s = best_binding(L, zi)
        e4 = improved_binding(L, zi, s, 4)
        e5 = improved_binding(L, zi, s, 5)
        assert e5 > eb - 1e-7 and abs(e5 - e4) < 2e-3
        better.append(e5)
        print(f"L={L:.0f} a*, {name}: trial {eb:.4f}, improved {e5:.4f} Ry*, "
              f"shortfall {100*(1-eb/e5):.2f} %, degree 4 to 5 {e5-e4:.1e} Ry*")
    assert better[1] < better[0]

print(f"Narrow-well slope (4-E_b)/L at L = {narrow} a*, in Ry*/a*:")
print(f"  centre {slopes[0]:.3f} (formula {slope_formula[0]:.3f}), "
      f"edge {slopes[1]:.3f} (formula {slope_formula[1]:.3f})")
print(f"Wide-well excess / (pi^2/L^2) at L = {wide:.0f} a*: "
      f"centre {wide_ratios[0]:.4f}, edge {wide_ratios[1]:.4f}")
print(f"zi = 0.45 L: E_b = {interior[0]:.4f} Ry* at L = 20 a*, "
      f"{interior[1]:.4f} Ry* at L = 200 a*")
print(f"Largest error of direct quadrature check: {quad_error:.1e} Ry*")
print("all tests passed")
```

It prints:

```
Binding E_b and optimal lambda against width
L= 0.01 a*: centre 3.9534 Ry*, lambda 0.5059 a*; edge 3.8493 Ry*, lambda 0.5194 a*
L= 0.10 a*: centre 3.6031 Ry*, lambda 0.5530 a*; edge 2.9812 Ry*, lambda 0.6581 a*
L= 0.50 a*: centre 2.7539 Ry*, lambda 0.6973 a*; edge 1.7270 Ry*, lambda 1.0279 a*
L= 1.00 a*: centre 2.2519 Ry*, lambda 0.8110 a*; edge 1.2265 Ry*, lambda 1.3198 a*
L= 2.00 a*: centre 1.7677 Ry*, lambda 0.9447 a*; edge 0.8312 Ry*, lambda 1.7031 a*
L= 5.00 a*: centre 1.2810 Ry*, lambda 1.0609 a*; edge 0.4826 Ry*, lambda 2.2242 a*
L=10.00 a*: centre 1.0908 Ry*, lambda 1.0395 a*; edge 0.3360 Ry*, lambda 2.2846 a*
L=50.00 a*: centre 1.0039 Ry*, lambda 1.0020 a*; edge 0.2539 Ry*, lambda 2.0158 a*
Binding against donor position, L = 1 a*
zi/L=0.000: E_b = 2.2519 Ry*
zi/L=0.125: E_b = 2.1251 Ry*
zi/L=0.250: E_b = 1.8131 Ry*
zi/L=0.375: E_b = 1.4767 Ry*
zi/L=0.500: E_b = 1.2265 Ry*
Model: mass 0.07 m_e, dielectric constant 13.0
Ry* = 5.635 meV, a* = 9.828 nm
Subband energy at L = 1 a*: 9.8696 Ry*
centre, L=1 a*: s = 2.4662 1/a*, lambda = 0.8110 a*
  A = 0.35723 a*, B = 0.04454 a*^2, D = 0.30749
  2<1/r> = 3.7724 Ry*, 1/lambda^2 = 1.5205 Ry*
  E_b = 2.2519 Ry* = 12.69 meV; total energy = 7.6177 Ry*
edge, L=1 a*: s = 1.5154 1/a*, lambda = 1.3198 a*
  A = 0.24330 a*, B = 0.10969 a*^2, D = 0.68323
  2<1/r> = 1.8006 Ry*, 1/lambda^2 = 0.5741 Ry*
  E_b = 1.2265 Ry* = 6.91 meV; total energy = 8.6431 Ry*
Improved variational binding (polynomial degree 5)
L=1 a*, centre: trial 2.2519, improved 2.3683 Ry*, shortfall 4.92 %, degree 4 to 5 1.1e-03 Ry*
L=1 a*, edge: trial 1.2265, improved 1.3513 Ry*, shortfall 9.24 %, degree 4 to 5 4.7e-04 Ry*
L=3 a*, centre: trial 1.5236, improved 1.5976 Ry*, shortfall 4.63 %, degree 4 to 5 5.2e-04 Ry*
L=3 a*, edge: trial 0.6535, improved 0.7123 Ry*, shortfall 8.25 %, degree 4 to 5 9.4e-05 Ry*
Narrow-well slope (4-E_b)/L at L = 0.0001 a*, in Ry*/a*:
  centre 4.757 (formula 4.758), edge 15.990 (formula 16.000)
Wide-well excess / (pi^2/L^2) at L = 200 a*: centre 0.9998, edge 0.9998
zi = 0.45 L: E_b = 0.5728 Ry* at L = 20 a*, 0.9905 Ry* at L = 200 a*
Largest error of direct quadrature check: 1.3e-13 Ry*
all tests passed
```
